# Drude Lifetime Broadening of a Low-Mobility Carrier: a program that tests the result

```python
"""
Result under test: a carrier of free-electron mass m and mobility mu has Drude
lifetime tau = m*mu/e and lifetime broadening Gamma = hbar/tau = e*hbar/(m*mu).
For mu = 1 cm^2/(V s), Gamma is near 1.2 eV, far above kT at 300 K, so
semiclassical band transport of nondegenerate carriers is not self-consistent.
Gamma is the full width at half maximum for a state population exp(-t/tau).
Other symbols: kT thermal energy, W bandwidth, a lattice spacing,
g mean cosine of the scattering angle, R ratio of the first-order transition
probability in the time tau to its golden-rule value.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

e, hbar, m, kB = const.e, const.hbar, const.m_e, const.k
rng = np.random.default_rng(12345)

# Inputs (SI inside the program)
mobility = 1.0e-4
temperature = 300.0
hot_temperature = 400.0
lattice = 0.4e-9
free_fraction = 0.1
density = 1.0e24
field = 1.0e7
band_top_eV = 5.0

tau = m * mobility / e
gamma = e * hbar / (m * mobility)
gamma_eV = gamma / e
kT = kB * temperature
ratio = gamma / kT
threshold_mobility = e * hbar / (m * kT)

# Drift velocity from random free flights; units: tau = 1, acceleration = 1
flights = rng.exponential(1.0, 2_000_000)
start_velocity = rng.normal(0.0, 1.0, flights.size)
distance = np.sum(start_velocity * flights + 0.5 * flights**2)
drift_free = distance / flights.sum()
assert abs(drift_free - 1.0) < 0.01  # statistical error is about 0.002

# Rare trapping events: mean waiting time chosen to give the free fraction
trap_probability = 0.02
mean_wait = (1.0 / free_fraction - 1.0) / trap_probability
trapped = rng.random(flights.size) < trap_probability
waiting = rng.exponential(mean_wait, trapped.sum()).sum()
drift_trapped = distance / (flights.sum() + waiting)
assert abs(drift_trapped / drift_free / free_fraction - 1.0) < 0.04

# Width of the spectrum of a decaying amplitude, by numerical Fourier transform
tau_fs = tau * 1e15
hbar_eV_fs = hbar / e * 1e15


def spectrum(energy_eV):
    return quad(lambda t: np.exp(-t / (2 * tau_fs)), 0, 80 * tau_fs,
                weight="cos", wvar=energy_eV / hbar_eV_fs, limit=400)[0]


peak = spectrum(0.0)
half_width = brentq(lambda x: spectrum(x) - peak / 2, 0.01, 5.0)
assert abs(2 * half_width / gamma_eV - 1.0) < 1e-6
assert ratio > 10

# Mean free path, and kinetic energy of a packet confined to that length
speed = np.sqrt(3 * kT / m)
path = speed * tau
k_times_path = m * speed / hbar * path
assert abs(k_times_path / (3 * kT / gamma) - 1.0) < 1e-10
confinement = hbar**2 / (8 * m * path**2)
x = np.linspace(-12 * path, 12 * path, 20001)
packet = np.exp(-x**2 / (4 * path**2))
rms_size = np.sqrt(np.sum(x**2 * packet**2) / np.sum(packet**2))
slope = np.gradient(packet, x)
kinetic = hbar**2 / (2 * m) * np.sum(slope**2) / np.sum(packet**2)
assert abs(rms_size / path - 1.0) < 1e-6
assert abs(kinetic / confinement - 1.0) < 1e-4
assert confinement > 10 * kT


# First-order transition probability in time tau relative to the golden rule,
# for a square-root density of states; energies in units of hbar/tau
def golden_rule_ratio(u_start, u_top=None):
    upper = 20000.0 if u_top is None else u_top
    s = np.linspace(0.0, np.sqrt(upper), 400001)
    u = s**2
    window = np.sinc((u - u_start) / (2 * np.pi))**2
    y = s / np.sqrt(u_start) * window * 2 * s
    total = np.sum((y[1:] + y[:-1]) / 2) * (s[1] - s[0])
    if u_top is None:  # averaged tail beyond the grid
        total += 4 / np.sqrt(upper * u_start)
    return total / (2 * np.pi)


u_thermal = 1.5 * kT / gamma
R_low = golden_rule_ratio(u_thermal)
R_band = golden_rule_ratio(u_thermal, band_top_eV / gamma_eV)
R_high = golden_rule_ratio(1000 * u_thermal)
R_formula = np.sqrt(2 / (np.pi * u_thermal)) * (1 + u_thermal / 3)
assert abs(R_low / R_formula - 1.0) < 2e-3  # next order in u is neglected
assert R_low > 2 and R_band > 1.5
assert abs(R_high - 1.0) < 0.05

# Momentum relaxation from a full angular integral for an anisotropic scatterer
nodes, weights = np.polynomial.legendre.leggauss(200)
phi = np.arange(400) * 2 * np.pi / 400
cos_out = nodes[:, None]
sin_out = np.sqrt(1 - cos_out**2)
cos_in, sin_in = np.cos(0.7), np.sin(0.7)


def angular_kernel(c, g):
    return (1 - g**2) / (4 * np.pi * (1 + g**2 - 2 * g * c)**1.5)


for g in (0.7, 0.0, -0.8):
    cos_angle = cos_in * cos_out + sin_in * sin_out * np.cos(phi)[None, :]
    loss = angular_kernel(cos_angle, g) * (cos_in - cos_out) / cos_in
    relaxation = np.sum(weights[:, None] * loss) * 2 * np.pi / 400
    mean_cos = quad(lambda c: 2 * np.pi * c * angular_kernel(c, g), -1, 1)[0]
    assert abs(relaxation - (1 - mean_cos)) < 1e-6
    assert relaxation <= 2.0
forward_g = 0.7
gamma_forward = gamma_eV / (1 - forward_g)


# Energy-dependent lifetime tau ~ E^power; units m = kT = 1
def energy_average(power):
    top = quad(lambda q: 2 * q**(4 + 2 * power) * np.exp(-q * q), 0, 10)[0]
    bottom = quad(lambda q: 2 * q**4 * np.exp(-q * q), 0, 10)[0]
    return top / bottom


axis = (np.arange(120) + 0.5) * 14 / 120 - 7
vx, vy, vz = np.meshgrid(axis, axis, axis, indexing="ij")
energy = (vx**2 + vy**2 + vz**2) / 2
occupation = np.exp(-energy)
drift_grid = np.sum(vz**2 * energy**-0.5 * occupation) / occupation.sum()
assert abs(drift_grid / energy_average(-0.5) - 1.0) < 2e-3
acoustic_factor = energy_average(-0.5) * energy_average(0.5)
impurity_factor = energy_average(1.5) * energy_average(-1.5)
assert acoustic_factor > 1 and impurity_factor > 1

# Broadening over bandwidth in a simple cubic tight-binding band
width_ratio = e * lattice**2 / (6 * hbar * mobility)
for hopping in (0.01 * e, 0.3 * e):
    def band(kx, ky, kz):
        return -2 * hopping * (np.cos(kx * lattice) + np.cos(ky * lattice)
                               + np.cos(kz * lattice))
    dk = 1e-3 / lattice
    curvature = (band(dk, 0, 0) - 2 * band(0, 0, 0) + band(-dk, 0, 0)) / dk**2
    band_mass = hbar**2 / curvature
    kk = np.linspace(-np.pi / lattice, np.pi / lattice, 41)
    values = band(kk[:, None, None], kk[None, :, None], kk[None, None, :])
    bandwidth = values.max() - values.min()
    found = e * hbar / (band_mass * mobility) / bandwidth
    assert abs(found / width_ratio - 1.0) < 1e-5
rescue_mass = ratio
rescue_width = 6 * hbar**2 / (rescue_mass * m * lattice**2)


# Degeneracy, with the density formula checked by counting states in a box
def density_from_k(k_fermi):
    return k_fermi**3 / (3 * np.pi**2)


grid = np.arange(-41, 42)
radius2 = (grid[:, None, None]**2 + grid[None, :, None]**2
           + grid[None, None, :]**2)
counted = 2 * np.count_nonzero(radius2 <= 40**2)
assert abs(counted / density_from_k(2 * np.pi * 40) - 1.0) < 0.01
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * m)
degenerate_density = density_from_k(np.sqrt(2 * m * gamma) / hbar)
assert fermi < kT

# Field heating during one relaxation time
drift = mobility * field
field_energy = m * drift**2
work = e * field * drift * tau
assert abs(work / field_energy - 1.0) < 1e-10
assert field_energy < 0.01 * kT

free_mobility = mobility / free_fraction
gamma_free = e * hbar / (m * free_mobility)
hot_ratio = gamma / (kB * hot_temperature)
assert gamma_free > kT and hot_ratio > 10

print(f"mobility: {mobility * 1e4:.1f} cm^2/(V s)")
print(f"carrier mass: {m:.4e} kg")
print(f"temperature: {temperature:.0f} K")
print(f"Drude lifetime tau: {tau_fs:.4f} fs")
print(f"broadening Gamma = hbar/tau (full width): {gamma_eV:.4f} eV")
print(f"broadening Gamma: {gamma:.4e} J")
print(f"full width from Fourier transform: {2 * half_width:.4f} eV")
print(f"half width Gamma/2: {gamma_eV / 2:.4f} eV")
print(f"thermal energy kT: {kT / e:.5f} eV")
print(f"Gamma/kT: {ratio:.2f}")
print(f"thermal time hbar/kT: {hbar / kT * 1e15:.2f} fs")
print(f"mobility where Gamma = kT: {threshold_mobility * 1e4:.2f} cm^2/(V s)")
print(f"random-flight drift / (eF tau/m): {drift_free:.4f}")
print(f"rms thermal speed: {speed:.4e} m/s")
print(f"mean free path: {path * 1e9:.4f} nm")
print(f"wave number times mean free path: {k_times_path:.4f}")
print(f"confinement energy per direction: {confinement / e:.3f} eV")
print(f"u = (3/2)kT/Gamma: {u_thermal:.5f}")
print(f"R, unbounded band: {R_low:.3f}")
print(f"R, small-u formula: {R_formula:.3f}")
print(f"chosen band top for R: {band_top_eV:.1f} eV")
print(f"R with that band top: {R_band:.3f}")
print(f"R at 1000 cm^2/(V s), unbounded band: {R_high:.4f}")
print(f"forward scattering, mean cosine: {forward_g:.1f}")
print(f"state width for that mean cosine: {gamma_forward:.3f} eV")
print(f"energy-weighted mean-width factor, tau ~ E^(-1/2): {acoustic_factor:.3f}")
print(f"energy-weighted mean-width factor, tau ~ E^(3/2): {impurity_factor:.3f}")
print(f"chosen free fraction with traps: {free_fraction:.2f}")
print(f"simulated drift ratio with traps: {drift_trapped / drift_free:.4f}")
print(f"free-carrier mobility: {free_mobility * 1e4:.1f} cm^2/(V s)")
print(f"Gamma from free-carrier mobility: {gamma_free / e:.4f} eV")
print(f"that Gamma over kT: {gamma_free / kT:.2f}")
print(f"hot operation temperature: {hot_temperature:.0f} K")
print(f"Gamma/kT when hot, same mobility: {hot_ratio:.2f}")
print(f"chosen lattice spacing: {lattice * 1e9:.2f} nm")
print(f"Gamma/W with band-bottom mass, for W far above kT: {width_ratio:.3f}")
print(f"mass for Gamma = kT, parabolic band only: {rescue_mass:.2f} electron masses")
print(f"cubic-band width at that mass, too narrow to be parabolic: {rescue_width / e:.4f} eV")
print(f"carrier density: {density * 1e-6:.1e} cm^-3")
print(f"Fermi energy at that density: {fermi / e * 1e3:.3f} meV")
print(f"density where E_F = Gamma: {degenerate_density * 1e-6:.3e} cm^-3")
print(f"electric field: {field * 1e-8:.2f} MV/cm")
print(f"drift velocity: {drift:.1f} m/s")
print(f"field energy gain per tau: {field_energy / e * 1e3:.5f} meV")
print("all tests passed")
```

It prints:

```
mobility: 1.0 cm^2/(V s)
carrier mass: 9.1094e-31 kg
temperature: 300 K
Drude lifetime tau: 0.5686 fs
broadening Gamma = hbar/tau (full width): 1.1577 eV
broadening Gamma: 1.8548e-19 J
full width from Fourier transform: 1.1577 eV
half width Gamma/2: 0.5788 eV
thermal energy kT: 0.02585 eV
Gamma/kT: 44.78
thermal time hbar/kT: 25.46 fs
mobility where Gamma = kT: 44.78 cm^2/(V s)
random-flight drift / (eF tau/m): 0.9970
rms thermal speed: 1.1679e+05 m/s
mean free path: 0.0664 nm
wave number times mean free path: 0.0670
confinement energy per direction: 2.160 eV
u = (3/2)kT/Gamma: 0.03350
R, unbounded band: 4.408
R, small-u formula: 4.408
chosen band top for R: 5.0 eV
R with that band top: 2.860
R at 1000 cm^2/(V s), unbounded band: 1.0000
forward scattering, mean cosine: 0.7
state width for that mean cosine: 3.859 eV
energy-weighted mean-width factor, tau ~ E^(-1/2): 1.132
energy-weighted mean-width factor, tau ~ E^(3/2): 3.395
chosen free fraction with traps: 0.10
simulated drift ratio with traps: 0.1004
free-carrier mobility: 10.0 cm^2/(V s)
Gamma from free-carrier mobility: 0.1158 eV
that Gamma over kT: 4.48
hot operation temperature: 400 K
Gamma/kT when hot, same mobility: 33.59
chosen lattice spacing: 0.40 nm
Gamma/W with band-bottom mass, for W far above kT: 0.405
mass for Gamma = kT, parabolic band only: 44.78 electron masses
cubic-band width at that mass, too narrow to be parabolic: 0.0638 eV
carrier density: 1.0e+18 cm^-3
Fermi energy at that density: 3.646 meV
density where E_F = Gamma: 5.657e+21 cm^-3
electric field: 0.10 MV/cm
drift velocity: 1000.0 m/s
field energy gain per tau: 0.00569 meV
all tests passed
```
